# Silicon oxidation states in amorphous SiO from random bonding

## Question

I am stuck on an exercise about amorphous silicon monoxide. It says: "Apply the random-bonding model to amorphous SiO. Show that a silicon atom has two oxygen neighbours with probability 3/8 and is fully oxidized, with four oxygen neighbours, with probability 1/16."

I can get the numbers by tossing a fair coin four times, but I don't trust my reasons.

1. The formula has one oxygen per silicon. Is that why the coin is fair?
2. Each oxygen touches two silicon atoms, so the average silicon has two oxygen neighbours. Why doesn't every silicon have two?
3. An oxygen placed next to one silicon is also next to another, and the total number of oxygen atoms is fixed. How can the four tosses be independent?

I also want to build small simulation cells of this material. Can I use these fractions to judge whether my cells are representative?

## Answer

The coin is fair because of a count of bonds, not of atoms. The tosses are not quite independent in a finite sample, but the error vanishes as the sample grows.

### What the model assumes

Every silicon atom has four bonds and every oxygen atom has two. There are no O–O bonds and no broken (dangling) bonds. A silicon neighbour is therefore either another silicon or an oxygen that bridges to another silicon.

A concrete picture helps. Start with a network of $N$ silicon atoms, each linked to four different silicon atoms. Each link has two ends, so there are $4N/2=2N$ links. Now insert oxygen atoms into links, at most one per link, turning Si–Si into Si–O–Si. "Random bonding" means that all ways of choosing the filled links are equally likely. Boundary effects are left out: the network closes on itself, as in a periodic simulation cell.

### Why the coin is fair

Take the general composition SiO$_x$, with $0\le x\le 2$. There are $xN$ oxygen atoms, each with two bonds, and all of these bonds go to silicon. So $2xN$ of the $4N$ silicon bond ends meet oxygen. The probability that a randomly chosen silicon bond leads to oxygen is

$$p=\frac{2xN}{4N}=\frac{x}{2}.$$

For SiO, $x=1$ and $p=1/2$.

Your argument from the numbers of atoms would give the oxygen share of all atoms, $x/(1+x)$. This also equals $1/2$ at $x=1$, but the agreement is accidental. For SiO$_2$ it would give $2/3$, whereas every silicon bond in this model then leads to oxygen, so the right value is $p=1$.

### The two probabilities

Treat the four bonds of one silicon atom as independent for the moment. A particular pattern, say O, O, Si, Si, has probability $p\cdot p\cdot(1-p)\cdot(1-p)$. More generally, a pattern with $n$ oxygen neighbours has probability $p^n(1-p)^{4-n}$. The $n$ oxidized bonds can be chosen in $\binom4n$ ways, and these patterns exclude one another, so their probabilities add:

$$P(n)=\binom4n p^n(1-p)^{4-n}.$$

At $p=1/2$ each pattern has the same probability, $(1/2)^4=1/16$, and therefore

$$P(n)=\frac{1}{16}\binom4n .$$

For two oxygen neighbours,

$$P(2)=\frac{1}{16}\cdot\frac{4\cdot3}{2\cdot1}=\frac{6}{16}=\frac38 .$$

For a fully oxidized silicon there is one pattern, so

$$P(4)=\frac1{16}.$$

The remaining values are $P(0)=1/16$ and $P(1)=P(3)=1/4$. All five add up to $(1+4+6+4+1)/16=1$. These are fractions of the silicon atoms, not of all atoms.

### Why not every silicon has two oxygen neighbours

The composition fixes the mean,

$$\langle n\rangle=\frac{0\cdot1+1\cdot4+2\cdot6+3\cdot4+4\cdot1}{16}=\frac{32}{16}=2,$$

but not the distribution about it. The variance in the random network is

$$\langle(n-2)^2\rangle=\frac{4\cdot1+1\cdot4+0\cdot6+1\cdot4+4\cdot1}{16}=1 .$$

Two other arrangements have the same composition. If every silicon had two oxygen neighbours, the variance would be zero. Now suppose the material separated into large regions of silicon, with $n=0$, and silica, with $n=4$, and leave out the few atoms at the boundaries, which have other values of $n$. A fraction $f$ of the silicon atoms would be in silica. The mean requires $4f=2$, so $f=1/2$, and the variance would be 4. The value $3/8$ is thus a consequence of randomness, not of the formula SiO alone.

The limits of small and large $x$ also make sense. For $x\ll1$, to leading order, $P(1)\approx4p=2x$: each isolated oxygen gives two silicon atoms one oxygen neighbour each. At $x=2$, $P(4)=1$, as it should be for a fully oxidized network.

### Are the tosses independent?

In a finite SiO network, they are not. Once one link is known to be filled, $N-1$ oxygen atoms remain for $2N-1$ links. The next link is filled with probability $(N-1)/(2N-1)$, slightly below $1/2$.

We can count without assuming independence. There are $\binom{2N}{N}$ ways to fill $N$ of the $2N$ links. To give a chosen silicon $n$ oxygen neighbours, fill $n$ of its four links and put the other $N-n$ oxygen atoms in the other $2N-4$ links. Hence

$$P_N(n)=\binom4n\frac{\binom{2N-4}{N-n}}{\binom{2N}{N}} .$$

Write the ratio with factorials:

$$\frac{\binom{2N-4}{N-n}}{\binom{2N}{N}}
=\frac{(2N-4)!}{(N-n)!\,(N-4+n)!}\cdot\frac{N!\,N!}{(2N)!}
=\frac{\dfrac{N!}{(N-n)!}\cdot\dfrac{N!}{(N-4+n)!}}{2N(2N-1)(2N-2)(2N-3)} .$$

The first factor in the numerator is a product of $n$ numbers close to $N$, and the second is a product of $4-n$ such numbers. For large $N$ the numerator approaches $N^4$ and the denominator $16N^4$. The ratio tends to $1/16$, which restores $P(n)=\binom4n/16$.

The rings of the network did not enter. What mattered was that each silicon has four distinct links.

The sharing of oxygen does correlate neighbouring silicon atoms. Suppose one silicon is fully oxidized. The link to its neighbour is then certainly filled, so in a large network the neighbour needs three more filled links and is fully oxidized with probability $(1/2)^3=1/8$, not $1/16$. This does not spoil the result: the mean number of sites of a given kind is the sum of the one-site probabilities, whether or not the sites are correlated. Correlation can affect the scatter about that mean. It does so for $n=4$. For $n=2$ at $p=1/2$ it happens to vanish in a large network: an atom needs one of its other three links filled if the shared link is filled and two if it is empty, and both have probability $3/8$.

As a numerical check, oxygen was placed at random in a diamond network of 64000 silicon atoms, 20 times over. The fractions found were 0.3752 for $n=2$ and 0.0625 for $n=4$.

### Numbers for a film and a simulation cell

Take a film with mass density $\rho=2.1$ g/cm$^3$, a rough typical value, and molar mass $M=44.084$ g/mol per SiO unit. The number of silicon atoms per volume is

$$n_{\rm Si}=\frac{\rho N_A}{M}=28.7\ \text{nm}^{-3},$$

where $N_A$ is the Avogadro constant and 1 cm$^3$ is $10^{21}$ nm$^3$. The model then gives $28.7\times3/8\approx11$ silicon atoms with two oxygen neighbours per nm$^3$, and $28.7/16\approx1.8$ fully oxidized ones.

A cubic cell with 64 silicon and 64 oxygen atoms has edge $(64/28.7)^{1/3}\approx1.31$ nm. For this cell the finite count gives

$$P_{64}(4)=\frac{64\cdot63\cdot62\cdot61}{128\cdot127\cdot126\cdot125}=0.0596,$$

$$P_{64}(2)=6\,\frac{(64\cdot63)^2}{128\cdot127\cdot126\cdot125}=0.3810 .$$

Relative to the large-network values, the first is about 5% low and the second about 2% high. The fixed oxygen number disfavours extreme sites. Averaging more cells of the same size does not remove this shift; larger cells do.

The expected counts are $64\times0.0596\approx3.81$ fully oxidized atoms and $64\times0.3810\approx24.38$ atoms with two oxygen neighbours. To find their scatter, let $K$ be the number of silicon atoms of type $n$ in one cell. Write $K$ as a sum of indicators, each 1 if its atom is of type $n$ and 0 otherwise. Squaring the sum gives three groups of terms:

- Each atom with itself. An indicator equals its own square, so this group contributes $\langle K\rangle$.
- The $4N$ ordered pairs of neighbours. Let each pair be of type $n$ with probability $q_1$.
- The other $N(N-1)-4N=N(N-5)$ ordered pairs, with probability $q_2$.

Therefore

$$\langle K^2\rangle=\langle K\rangle+4N\,q_1+N(N-5)\,q_2 .$$

Two neighbours have seven links between them: one shared and three more each. Let $s=0$ or 1 say whether the shared link is filled. Each atom then needs $n-s$ filled links among its other three, and the pair uses $s+2(n-s)=2n-s$ oxygen atoms. Two atoms that are not neighbours have eight separate links and use $2n$. So

$$q_1=\sum_{s=0}^{1}\binom{3}{n-s}^2\frac{\binom{2N-7}{N-2n+s}}{\binom{2N}{N}},\qquad
q_2=\binom4n^2\frac{\binom{2N-8}{N-2n}}{\binom{2N}{N}},$$

where a binomial coefficient outside its range is zero. The standard deviation is $\sigma=\sqrt{\langle K^2\rangle-\langle K\rangle^2}$. At $N=64$ it is 1.63 for $n=4$ and 3.88 for $n=2$.

One cell may thus easily hold two or six fully oxidized atoms without anything being wrong with it. The mean over $m$ independent cells has standard error $\sigma/\sqrt m$. Requiring this to be at most 10% of the mean count gives

$$m\ge\left(\frac{\sigma}{0.10\,\langle K\rangle}\right)^2 .$$

For $n=4$ this is $(1.63/0.381)^2\approx18.3$, so 19 cells are needed. For $n=2$ it is $(3.88/2.438)^2\approx2.5$, so 3 cells suffice. The rare site sets the cost. These numbers hold for cells drawn independently from the random-bonding ensemble; successive snapshots of one slowly moving structure would not qualify.

### How far to trust it for real SiO

**Composition.** Since $P(2)=6p^2(1-p)^2$,

$$\frac{dP(2)}{dp}=12p(1-p)^2-12p^2(1-p)=12p(1-p)(1-2p),$$

which vanishes at $p=1/2$. A small error in $x$ therefore barely changes $P(2)$. In contrast, $P(4)=(x/2)^4$, so its relative change is about $4\,\Delta x/x$. At $x=1.05$, $P(2)$ falls by 0.5% to 0.3731, while $P(4)$ rises by about 22% to 0.0760. A modest departure of $P(4)$ from $1/16$ is thus no sign of non-random bonding unless the composition is well known.

**Energy.** The model gives every placement the same weight, but intermediate oxidation states cost energy. Let $E_n$ be the extra energy of a silicon atom with $n$ oxygen neighbours, compared with separated silicon and silica of the same overall composition. Rough values are $E_1=E_2=0.5$ eV and $E_3=0.25$ eV, with $E_0=E_4=0$ by definition. If these costs simply add, the random network has a mean penalty per silicon of

$$\bar E=\frac{4(0.5)+6(0.5)+4(0.25)}{16}\ \text{eV}=0.375\ \text{eV}.$$

Randomness gains entropy in return. With Stirling's approximation, $\ln N!\approx N\ln N-N$,

$$\ln\frac{(2N)!}{(N!)^2}\approx 2N\ln(2N)-2N-2N\ln N+2N=2N\ln2 ,$$

so the entropy per silicon is $2k_B\ln2=1.386\,k_B$. Compare this with complete separation on the same fixed network, neglecting the interfaces and the entropy of the separated state. The free-energy difference per silicon is

$$F_{\rm random}-F_{\rm separated}=\bar E-2k_BT\ln2 .$$

It is about 0.34 eV at 300 K and 0.23 eV at 1200 K, so separation is favoured at both temperatures. The difference vanishes at

$$T=\frac{\bar E}{2k_B\ln2}\approx3100\ \text{K}.$$

This is far above the melting point of silicon, where a fixed solid network has no meaning. It measures the strength of the penalties and does not predict a transition.

A simulation that let oxygen atoms swap links at 1200 K, with these penalties and the 64-silicon network held fixed, shows the direction of the change. Averaged over four runs from random starts, the fractions for $n=0$ to 4 were 0.38, 0.02, 0.03, 0.34 and 0.22. Sites with two oxygen neighbours nearly disappear, and fully oxidized ones become more than three times as common as in the random network. The fraction with $n=3$ also rises, from 0.25 to 0.34, so this small cell does not reach the ideal half-and-half split. That rise belongs to the small cell, in which many atoms sit at the boundary between silicon and oxide: with 512 silicon atoms the $n=3$ fraction was 0.14 to 0.18, depending on the starting arrangement, and the $n=4$ fraction about 0.36. The fractions also depend on the rough penalties: raising $E_3$ to 0.35 eV in the 64-silicon cell gives about 0.18 for $n=2$ and 0.12 for $n=3$. The runs differed by about 0.01, but this alone does not prove that they had reached equilibrium.

**The real material.** The density used here and a dangling-bond density of $10^{19}$ cm$^{-3}$ are rough values for a defective film. The latter means about $3.5\times10^{-4}$ dangling bonds per silicon atom, which hardly matters for these fractions. Equal weighting is a more serious weakness. Real SiO tends to separate into silicon-rich and oxide-rich regions, and strong heating can produce silicon nanocrystals in an oxide matrix. The fraction with $n=2$ can then lie well below $3/8$: in the simple simulation above it fell to 0.03, though that number should not be carried over to a particular film. Random bonding is a reasonable reference for a film whose growth placed the oxygen at random and whose atoms were then frozen in place. Freezing alone is not enough: if the film grew from SiO molecules that all kept their bond, every silicon atom would have at least one oxygen neighbour, whereas the model gives $P(0)=1/16$.

For your cells, then, compare the average counts with $N P_N(n)$, where $N$ is the number of silicon atoms in your cell, and judge the difference by the standard error $\sigma/\sqrt m$, with $\sigma$ for the same $N$ and $m$ the number of independent cells. Agreement tells you that the site fractions are consistent with random bonding. It does not tell you that the real film is random. If your cells were annealed, a departure from $3/8$ and $1/16$ may be physics and not a sampling error. The numerical output below lists the mean counts and $\sigma$ for 64 silicon atoms with $n=2$ and $n=4$. The formulas above cover other $n$ and other cell sizes, provided that the cell holds as many oxygen as silicon atoms and that each silicon atom is linked, directly or through oxygen, to four different silicon atoms.

## Computed results

```
RANDOM-BONDING MODEL, SiO
Si-O share of Si bond ends, p = 0.50
P(0) = 1/16 = 0.0625; large random network: 0.0625
P(1) = 1/4 = 0.2500; large random network: 0.2498
P(2) = 3/8 = 0.3750; large random network: 0.3752
P(3) = 1/4 = 0.2500; large random network: 0.2500
P(4) = 1/16 = 0.0625; large random network: 0.0625
Mean of n = 2.00, variance of n = 1.00
Si atoms in large network = 64000, samples = 20
FILM
Density (rough input) = 2.1 g/cm3
Molar mass of SiO = 44.084 g/mol
Si atoms per volume = 28.7 nm^-3
Si with 0 O neighbours = 1.79 nm^-3
Si with 1 O neighbours = 7.17 nm^-3
Si with 2 O neighbours = 10.76 nm^-3
Si with 3 O neighbours = 7.17 nm^-3
Si with 4 O neighbours = 1.79 nm^-3
SIMULATION CELL
Si atoms = 64, O atoms = 64, links = 128
Cell edge = 1.31 nm
n=2: exact finite-cell fraction = 0.3810
n=2: mean count = 24.38, std deviation = 3.88
n=2: cells for 10% standard error = 3
n=4: exact finite-cell fraction = 0.0596
n=4: mean count = 3.81, std deviation = 1.63
n=4: cells for 10% standard error = 19
NEGLECTED EFFECTS
x = 1.05: P(2) = 0.3731, change = -0.5 %
x = 1.05: P(4) = 0.0760, change = +21.6 %
Dangling bonds (rough input) = 1e+19 cm^-3
Dangling bonds per Si atom = 3.5e-04
Penalties E_0..E_4 (rough input) = [0.0, 0.5, 0.5, 0.25, 0.0] eV
Mean penalty, random network = 0.375 eV per Si
Configurational entropy = 1.386 k per Si
F(random)-F(separated) at 300 K = 0.339 eV per Si
F(random)-F(separated) at 1200 K = 0.232 eV per Si
Crossing temperature = 3139 K
Swap simulation at 1200 K, 64 Si, 4 runs:
  fraction n=0: 0.38, spread between runs 0.01
  fraction n=1: 0.02, spread between runs 0.01
  fraction n=2: 0.03, spread between runs 0.01
  fraction n=3: 0.34, spread between runs 0.01
  fraction n=4: 0.22, spread between runs 0.00
```
